# The density-dependent permittivity potential and its numerical sensitivity in the switching shell: a numerical check

```python
# Result under test (Gaussian atomic units):
#   E[n] = (1/2) int q phi,  div(eps(n) grad phi) = -4 pi q,  q = q_ion - n
#   dE/dn = -phi + v_eps,    v_eps = -(eps'(n)/(8 pi)) |grad phi|^2
# n: electron number density, phi: electrostatic potential, q_ion: fixed ions,
# eps(n) = 1 + (eps_b - 1)/(1 + x),  x = (n/n0)^(2 beta): smooth dielectric switch.
# The script also measures how errors of field, grid and density enter v_eps.
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve
from scipy.special import erf

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
PI = np.pi


def permittivity(n, eps_b, n0, beta):
    return 1 + (eps_b - 1) / (1 + (n / n0) ** (2 * beta))


def permittivity_slope(n, eps_b, n0, beta):
    x = (n / n0) ** (2 * beta)
    return -(eps_b - 1) * 2 * beta * x / (n * (1 + x) ** 2)


# ---------- Test A: non-spherical 2D problem in a grounded box ----------
box_switch = (5.0, 0.05, 1.0)
half_box, m = 8.0, 199
step = 2 * half_box / (m + 1)
nodes = -half_box + step * np.arange(1, m + 1)
faces = -half_box + step * (np.arange(m + 1) + 0.5)
X, Y = np.meshgrid(nodes, nodes, indexing="ij")


def box_density(x, y, lam):
    bump = np.exp(-(x - 2.5) ** 2 - (y - 1.5) ** 2)
    return np.exp(-x**2 / 4 - y**2 / 6) + lam * bump


box_ions = 20 / PI * np.exp(-(X - 0.7) ** 2 - (Y + 0.4) ** 2)


def solve_box(lam_charge, lam_eps):
    """Energy per length and potential; charge and eps perturbed separately."""
    fx = np.meshgrid(faces, nodes, indexing="ij")
    fy = np.meshgrid(nodes, faces, indexing="ij")
    ex = permittivity(box_density(*fx, lam_eps), *box_switch)
    ey = permittivity(box_density(*fy, lam_eps), *box_switch)
    main = (ex[1:] + ex[:-1] + ey[:, 1:] + ey[:, :-1]).ravel()
    off_x = -ex[1:-1].ravel()
    coupling_y = -ey[:, 1:].copy()
    coupling_y[:, -1] = 0
    off_y = coupling_y.ravel()[:-1]
    matrix = diags([main, off_x, off_x, off_y, off_y], [0, m, -m, 1, -1],
                   format="csc")
    q = box_ions - box_density(X, Y, lam_charge)
    phi = spsolve(matrix, 4 * PI * step**2 * q.ravel()).reshape(m, m)
    return 0.5 * step**2 * np.sum(q * phi), phi


lam = 1e-4
box_total = (solve_box(lam, lam)[0] - solve_box(-lam, -lam)[0]) / (2 * lam)
box_eps_only = (solve_box(0, lam)[0] - solve_box(0, -lam)[0]) / (2 * lam)
phi_box = solve_box(0, 0)[1]
padded = np.pad(phi_box, 1)
grad2 = ((padded[2:, 1:-1] - padded[:-2, 1:-1]) ** 2
         + (padded[1:-1, 2:] - padded[1:-1, :-2]) ** 2) / (4 * step**2)
bump = box_density(X, Y, 1.0) - box_density(X, Y, 0.0)
slope_box = permittivity_slope(box_density(X, Y, 0.0), *box_switch)
box_extra = -step**2 * np.sum(slope_box * grad2 * bump) / (8 * PI)
box_formula = box_extra - step**2 * np.sum(phi_box * bump)
# tolerances: second-order discretization error of the grid
assert abs(box_extra / box_eps_only - 1) < 0.01
assert abs(box_formula - box_total) < 0.01 * abs(box_eps_only)

# ---------- Spherical model cation ----------
Z, core_width, N_el, kappa = 3.0, 0.5, 2.0, 2.0
eps_b, n0, beta = 80.0, 5e-4, 1.3
switch = (eps_b, n0, beta)
r = np.linspace(0, 30, 30001)


def radial_density(rr, k):
    return N_el * k**3 / (8 * PI) * np.exp(-k * rr)


def enclosed_charge(rr, k):
    s, t = rr / core_width, k * rr
    core = Z * (erf(s) - 2 / np.sqrt(PI) * s * np.exp(-s**2))
    return core - N_el * (1 - np.exp(-t) * (1 + t + t**2 / 2))


def displacement(k):
    d = np.zeros_like(r)
    d[1:] = enclosed_charge(r[1:], k) / r[1:] ** 2
    return d


def integral(values):
    return float(CubicSpline(r, values).integrate(r[0], r[-1]))


def gauss_energy(k, in_medium=True):
    eps = permittivity(radial_density(r, k), *switch) if in_medium else 1.0
    eps_far = eps_b if in_medium else 1.0
    tail = (Z - N_el) ** 2 / (2 * eps_far * r[-1])
    return 0.5 * integral(displacement(k) ** 2 * r**2 / eps) + tail


n = radial_density(r, kappa)
D = displacement(kappa)
eps = permittivity(n, *switch)
eps_slope = permittivity_slope(n, *switch)
field = D / eps
field_spline = CubicSpline(r, field)
primitive = field_spline.antiderivative()
phi_far = (Z - N_el) / (eps_b * r[-1])


def potential(rr):
    return phi_far + primitive(r[-1]) - primitive(rr)


v_eps = -eps_slope * field**2 / (8 * PI)

# Test B: derivative of the energy with respect to the decay constant
dk = 1e-4
dE_direct = (gauss_energy(kappa + dk) - gauss_energy(kappa - dk)) / (2 * dk)
weight = 4 * PI * r**2 * n * (3 / kappa - r)
part_phi = integral(-potential(r) * weight)
part_extra = integral(v_eps * weight)
assert abs(part_phi + part_extra - dE_direct) < 1e-5
assert abs(part_extra) > 1e-3   # the comparison can see the extra term

# Test C: slope of eps by complex step, and the two maxima
sample = np.geomspace(1e-5, 1e-1, 41)
complex_step = permittivity(sample + 1e-25j, *switch).imag / 1e-25
assert np.allclose(complex_step, permittivity_slope(sample, *switch),
                   rtol=1e-9, atol=1e-9)


def inverse_eps_slope(dens):
    return (1 / permittivity(dens + 1e-25j, *switch)).imag / 1e-25


def maximum_density(func):
    res = minimize_scalar(lambda u: -func(np.exp(u)), method="bounded",
                          bounds=(np.log(n0 / 20), np.log(50 * n0)),
                          options={"xatol": 1e-9})
    return float(np.exp(res.x))


def eps_slope_size(dens):
    return -permittivity(dens + 1e-25j, *switch).imag / 1e-25


x_ratio = (2 * beta - 1) / (2 * beta + 1)
n_slope_max = n0 * x_ratio ** (1 / (2 * beta))
n_v_max = n0 * (eps_b * x_ratio) ** (1 / (2 * beta))
assert abs(maximum_density(eps_slope_size) / n_slope_max - 1) < 1e-5
assert abs(maximum_density(inverse_eps_slope) / n_v_max - 1) < 1e-5

# Test D: logarithmic density slope of v_eps at fixed displacement
for dens in (0.2 * n0, n0, 4 * n0, 30 * n0):
    x = (dens / n0) ** (2 * beta)
    law = 2 * beta - 1 - 4 * beta * x / (eps_b + x)
    numeric = np.log(inverse_eps_slope(dens * np.exp(1e-4))
                     / inverse_eps_slope(dens * np.exp(-1e-4))) / 2e-4
    assert abs(numeric - law) < 1e-5

# Values at the peak of v_eps and at the nominal cavity surface n = n0
peak = int(np.argmax(v_eps))
r_n0 = float(np.log(N_el * kappa**3 / (8 * PI * n0)) / kappa)
field_n0 = float(field_spline(r_n0))
slope_n0 = float(permittivity_slope(n0, *switch))
v_n0 = -slope_n0 * field_n0**2 / (8 * PI)
field_error = 1e-3
v_n0_field = -slope_n0 * (field_n0 + field_error) ** 2 / (8 * PI)
density_error = 1e-4
density_factor = (inverse_eps_slope(n0 + density_error)
                  / inverse_eps_slope(n0))

# Grid error: central difference of the accurate potential, all grid offsets
inside = (r > 0.5) & (r < 10)


def grid_v(rr, h):
    f = -(potential(rr + h) - potential(rr - h)) / (2 * h)
    slope = permittivity_slope(radial_density(rr, kappa), *switch)
    return -slope * f**2 / (8 * PI)


grid_rows = []
for h in (0.3, 0.2, 0.1, 0.05):
    err = np.abs(grid_v(r[inside], h) - v_eps[inside])
    worst = int(np.argmax(err))
    grid_rows.append((h, err[worst], err[worst] / v_eps[peak],
                      n[inside][worst], grid_v(r_n0, h) / v_n0 - 1))
leading = 0.05**2 * float(field_spline(r_n0, 2)) / (3 * field_n0)
# tolerance: next order in h of the central difference
assert abs(grid_rows[-1][4] / leading - 1) < 0.03
assert grid_rows[1][3] < n[peak]  # worst error lies outside the peak

high = v_eps > 0.5 * v_eps[peak]
r_in, r_out = r[high][0], r[high][-1]
electrons_shell = (enclosed_charge(r_in, kappa) - enclosed_charge(r_out, kappa)
                   + Z * (erf(r_out / core_width) - erf(r_in / core_width)))
shell_r = r[high]
electrons_check = np.sum(4 * PI * shell_r**2 * n[high]) * (r[1] - r[0])
# tolerance: end points of the plain sum and the negligible core tail
assert abs(electrons_shell / electrons_check - 1) < 0.01
v_weighted = integral(4 * PI * r**2 * n * v_eps)
solvation = gauss_energy(kappa) - gauss_energy(kappa, in_medium=False)

print("2D BOX TEST (eps_b = %.0f, n0 = %.2f, beta = %.1f, spacing %.2f bohr)"
      % (*box_switch, step))
print(f"dE/dlambda, re-solved, all changes: {box_total:.4f} a.u.")
print(f"dE/dlambda, formula, all changes: {box_formula:.4f} a.u.")
print(f"dE/dlambda, re-solved, only eps changed: {box_eps_only:.4f} a.u.")
print(f"dE/dlambda, formula, extra term only: {box_extra:.4f} a.u.")
print("MODEL CATION")
print(f"core charge {Z:.0f} e, core width {core_width} bohr")
print(f"electrons {N_el:.0f}, kappa {kappa} 1/bohr")
print(f"eps_b {eps_b:.0f}, n0 {n0:.1e} 1/bohr^3, beta {beta}")
print(f"switching length 1/(2 beta kappa): {1/(2*beta*kappa):.4f} bohr")
print(f"energy in medium minus vacuum, fixed n: {solvation:.5f} hartree")
print(f"dE/dkappa from Gauss energy: {dE_direct:.6f} hartree bohr")
print(f"dE/dkappa, -phi part: {part_phi:.6f} hartree bohr")
print(f"dE/dkappa, v_eps part: {part_extra:.6f} hartree bohr")
print(f"dE/dkappa, sum: {part_phi + part_extra:.6f} hartree bohr")
print(f"dE/dkappa, wrong sign: {part_phi - part_extra:.6f} hartree bohr")
print(f"density of largest |eps'|: {n_slope_max:.3e} 1/bohr^3")
print(f"largest |eps'|: {eps_slope_size(n_slope_max):.4e} bohr^3")
print(f"density of largest v_eps at fixed D: {n_v_max:.3e} 1/bohr^3")
print(f"ratio of these densities: {n_v_max / n_slope_max:.3f}")
print(f"peak v_eps: {v_eps[peak]:.5f} hartree = "
      f"{v_eps[peak] * HARTREE_EV:.3f} eV")
print(f"at peak: r {r[peak]:.3f} bohr, n {n[peak]:.3e} 1/bohr^3")
print(f"at peak: eps {eps[peak]:.3f}, eps' {eps_slope[peak]:.4e} bohr^3")
print(f"at peak: D {D[peak]:.5f} a.u., field {field[peak]:.5f} a.u.")
print(f"half-height shell: {r_in:.3f} to {r_out:.3f} bohr")
print(f"electrons in half-height shell: {electrons_check:.4f}")
print(f"integral of n v_eps: {v_weighted:.5f} hartree")
print(f"at n = n0: r {r_n0:.4f} bohr, eps' {slope_n0:.4e} bohr^3")
print(f"at n = n0: field {field_n0:.6f} a.u., v_eps {v_n0:.5f} hartree")
print(f"field error {field_error:.0e} a.u. at n0: v_eps becomes "
      f"{v_n0_field:.5f} hartree")
print(f"density error {density_error:.0e} 1/bohr^3 at n0, fixed D: "
      f"v_eps times {density_factor:.4f}")
for h, err, rel, dens, local in grid_rows:
    print(f"h {h:.2f} bohr: max error {err:.5f} hartree, "
          f"{100*rel:.2f} % of peak")
    print(f"   at n {dens:.2e} 1/bohr^3; error at n0 {100*local:.2f} %")
print(f"leading-order error at n0, h 0.05 bohr: {100*leading:.2f} %")
print("OK")
```

Output:

```
2D BOX TEST (eps_b = 5, n0 = 0.05, beta = 1.0, spacing 0.08 bohr)
dE/dlambda, re-solved, all changes: -3.0582 a.u.
dE/dlambda, formula, all changes: -3.0542 a.u.
dE/dlambda, re-solved, only eps changed: 16.3087 a.u.
dE/dlambda, formula, extra term only: 16.3127 a.u.
MODEL CATION
core charge 3 e, core width 0.5 bohr
electrons 2, kappa 2.0 1/bohr
eps_b 80, n0 5.0e-04 1/bohr^3, beta 1.3
switching length 1/(2 beta kappa): 0.1923 bohr
energy in medium minus vacuum, fixed n: -0.20073 hartree
dE/dkappa from Gauss energy: -1.471704 hartree bohr
dE/dkappa, -phi part: -1.415235 hartree bohr
dE/dkappa, v_eps part: -0.056469 hartree bohr
dE/dkappa, sum: -1.471704 hartree bohr
dE/dkappa, wrong sign: -1.358766 hartree bohr
density of largest |eps'|: 3.660e-04 1/bohr^3
largest |eps'|: 1.1954e+05 bohr^3
density of largest v_eps at fixed D: 1.975e-03 1/bohr^3
ratio of these densities: 5.395
peak v_eps: 0.23729 hartree = 6.457 eV
at peak: r 2.741 bohr, n 2.649e-03 1/bohr^3
at peak: eps 2.022, eps' -9.8978e+02 bohr^3
at peak: D 0.15693 a.u., field 0.07762 a.u.
half-height shell: 2.386 to 3.097 bohr
electrons in half-height shell: 0.1830
integral of n v_eps: 0.05377 hartree
at n = n0: r 3.5747 bohr, eps' -1.0270e+05 bohr^3
at n = n0: field 0.002035 a.u., v_eps 0.01692 hartree
field error 1e-03 a.u. at n0: v_eps becomes 0.03763 hartree
density error 1e-04 1/bohr^3 at n0, fixed D: v_eps times 1.3189
h 0.30 bohr: max error 0.10488 hartree, 44.20 % of peak
   at n 1.53e-03 1/bohr^3; error at n0 65.93 %
h 0.20 bohr: max error 0.04447 hartree, 18.74 % of peak
   at n 1.60e-03 1/bohr^3; error at n0 25.16 %
h 0.10 bohr: max error 0.01081 hartree, 4.55 % of peak
   at n 1.65e-03 1/bohr^3; error at n0 5.75 %
h 0.05 bohr: max error 0.00268 hartree, 1.13 % of peak
   at n 1.66e-03 1/bohr^3; error at n0 1.41 %
leading-order error at n0, h 0.05 bohr: 1.40 %
OK
```
